**Eight-minus-electron-count rule for lithiated silicon**

For Li_xSi with N = 4 + x valence electrons per Si, the mean number of two-electron bonds formed by each Si, with every bond counted at both of its atoms, is b = 8 − N = 4 − x, which gives three in LiSi. Here V is the coupling and S the overlap of two paired hybrids, V1 is the coupling of hybrids on one atom, and z is the number of contacts per atom. The program diagonalizes random clusters and asserts that the energy agrees with the derived formula and is lowest at z = 4 − x. It asserts the same minimum for periodic networks with s–p splitting at x = 0, 1, 2, 3 and 4. It also asserts the upper bound 8 − N on the mean valence for random Hamiltonians, and the lower bound on the number of pieces for random graphs. Hartree–Fock calculations at fixed geometry give −2.47 eV for the two-electron Si–Si contact and +5.18 eV for the four-electron P···P contact, and the program asserts their opposite signs. The output shows LiSi lowest at z = 3, and a largest mean piece of two atoms at x = 3. The model energies use round parameters and omit electrostatics, so they are not formation energies.

## Verification by program

```python
"""Eight-minus-electron-count rule for lithiated silicon, Li_x Si.

Result under test: with N = 4 + x valence electrons per Si, the mean number
of two-electron bonds per Si is b = 8 - N = 4 - x (three in LiSi), and this
b minimizes the energy of a network of paired hybrids with overlap.
Symbols: V bond coupling (eV), S overlap of two paired hybrids,
V1 coupling of hybrids on one atom (eV), z contacts per atom,
B pairing matrix (1 between paired hybrids), n atoms, m bonds.
Energies are measured from the mean hybrid energy.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from pyscf import gto, scf

rng = np.random.default_rng(7)
V, S, V1 = 4.0, 0.5, 1.75


def energy_formula(z, N):
    """Derived energy per atom without s-p splitting."""
    return -z * V / (1 + S) + max(0.0, N - 8 + z) * V / (1 - S)


# ---- Random clusters: locate the best bond number by diagonalization ----
n = 20
order = rng.permutation(4 * n)


def pairing(m):
    B = np.zeros((4 * n, 4 * n))
    for i in range(m):
        a, b = order[2 * i], order[2 * i + 1]
        B[a, b] = B[b, a] = 1.0
    return B


cluster_levels = []
for m in range(2 * n + 1):
    B = pairing(m)
    cluster_levels.append(eigh(-V * B, np.eye(4 * n) + S * B,
                               eigvals_only=True))
for x in np.arange(0, 4.01, 0.5):
    N = 4 + x
    pairs = int(round(n * N / 2))
    energies = np.array([2 * lev[:pairs].sum() / n for lev in cluster_levels])
    derived = [energy_formula(2 * m / n, N) for m in range(2 * n + 1)]
    assert np.allclose(energies, derived, atol=1e-9)
    best_z = 2 * np.argmin(energies) / n
    assert abs(best_z - (4 - x)) < 1e-12

# ---- Bound on total bond order for arbitrary one-electron states ----
B_full = pairing(2 * n)
for strength in (0.0, 0.1, 0.5, 2.0):
    for N in (4, 5, 6, 7, 8):
        R = rng.normal(size=(4 * n, 4 * n))
        H = -V * B_full + strength * (R + R.T) / 2
        C = np.linalg.eigh(H)[1][:, :n * N // 2]
        P = 2 * C @ C.T
        valence = np.trace(P @ B_full) / n
        assert valence <= 8 - N + 1e-9
        if strength == 0.0:
            assert abs(valence - (8 - N)) < 1e-9

# ---- Periodic networks cut from the diamond connectivity ----
grid = (np.arange(8) + 0.5) / 8
kx, ky, kz = [g.ravel() for g in np.meshgrid(grid, grid, grid)]
nk = kx.size
phases = np.exp(2j * np.pi * np.array([0 * kx, kx, ky, kz]))


def solve_network(z, v1, overlap, lithium=None):
    """Levels, orthonormal vectors and pairing matrices; two atoms a cell."""
    size = 8 if lithium is None else 10
    B = np.zeros((nk, size, size), complex)
    for a in range(z):
        B[:, a, 4 + a] = phases[a]
        B[:, 4 + a, a] = phases[a].conj()
    atom = np.zeros((size, size))
    for s in (0, 4):
        atom[s:s + 4, s:s + 4] = -v1 * (np.ones((4, 4)) - np.eye(4))
    if lithium is not None:
        level, coupling = lithium
        for li, lone in ((8, 3), (9, 7)):
            atom[li, li] = level
            atom[li, lone] = atom[lone, li] = -coupling
    Smat = np.eye(size) + overlap * B
    H = -V * B + (atom @ Smat + Smat @ atom) / 2
    Linv = np.linalg.inv(np.linalg.cholesky(Smat))
    H = Linv @ H @ Linv.conj().transpose(0, 2, 1)
    levels, vectors = np.linalg.eigh(H)
    return levels, vectors, B


def network_energy(levels, N):
    return np.sort(levels.ravel())[:N * nk].sum() / nk


def gap_at(levels, N):
    flat = np.sort(levels.ravel())
    return flat[N * nk] - flat[N * nk - 1]


for z in range(5):
    lev0 = solve_network(z, 0.0, S)[0]
    for N in range(4, 9):
        assert abs(network_energy(lev0, N) - energy_formula(z, N)) < 1e-8

split_levels = [solve_network(z, V1, S)[0] for z in range(5)]
table = np.array([[network_energy(lev, N) for lev in split_levels]
                  for N in range(4, 9)])
for row, N in zip(table, range(4, 9)):
    assert np.argmin(row) == 8 - N

gap_LiSi = gap_at(split_levels[3], 5)
assert gap_LiSi > 0

last_good = 0.0
for trial in np.arange(0, 6.01, 0.25):
    row = [network_energy(solve_network(z, trial, S)[0], 5) for z in range(5)]
    if np.argmin(row) != 3:
        break
    last_good = trial
assert last_good >= V1


def mean_valence(z, N):
    """Mean summed bond order per atom, orthogonal hybrids, split levels."""
    lev, vec, B = solve_network(z, V1, 0.0)
    weight = np.einsum('kia,kij,kja->ka', vec.conj(), B, vec).real
    filled = np.argsort(lev.ravel())[:N * nk]
    return weight.ravel()[filled].sum() / nk


valence_cut = mean_valence(3, 5)
valence_uncut = mean_valence(4, 5)
assert valence_cut <= 3 + 1e-9 and valence_uncut <= 3 + 1e-9

# ---- Lithium that keeps part of its electron ----
li_level, li_coupling = 4.0, 1.5
lev_li, vec_li, _ = solve_network(3, V1, S, (li_level, li_coupling))
gap_with_li = gap_at(lev_li, 5)
li_population = 2 * (abs(vec_li[:, 8:, :5]) ** 2).sum() / (2 * nk)
assert gap_with_li > 0 and li_population > 0.01

# ---- Number of pieces of a graph with given bond number ----
for trial in range(200):
    atoms = 60
    i, j = np.triu_indices(atoms, 1)
    m = rng.integers(0, 90)
    pick = rng.choice(i.size, m, replace=False)
    graph = coo_matrix((np.ones(m), (i[pick], j[pick])), shape=(atoms, atoms))
    pieces = connected_components(graph, directed=False)[0]
    assert pieces >= atoms - m

# ---- Hartree-Fock: two-electron against four-electron contact ----
R_contact = 2.35


def molecule(element, r, both, basis, spin=0):
    atoms = []
    for side in ((1, -1) if both else (1,)):
        atoms.append((element, (0, 0, side * R_contact / 2)))
        for q in range(3):
            angle = 2 * np.pi * q / 3 + (np.pi / 3 if side < 0 else 0)
            rho = r * np.sqrt(8) / 3
            atoms.append(('H', (rho * np.cos(angle), rho * np.sin(angle),
                                side * (R_contact / 2 + r / 3))))
    return gto.M(atom=atoms, basis=basis, spin=spin, verbose=0)


def run(mol):
    mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    mf.max_cycle = 150
    mf.kernel()
    assert mf.converged
    return mf


def contact_bond_order(element, r):
    mol = molecule(element, r, True, 'sto-3g')
    mf = run(mol)
    PS = mf.make_rdm1() @ mf.get_ovlp()
    slices = mol.aoslice_by_atom()
    a, b = slice(*slices[0, 2:]), slice(*slices[4, 2:])
    return np.sum(PS[a, b] * PS[b, a].T)


hartree = const.value('Hartree energy in eV')
r_SiH, r_PH = 1.48, 1.42
order_Si = contact_bond_order('Si', r_SiH)
order_P = contact_bond_order('P', r_PH)
E_contact = {}
for element, r, spin in (('Si', r_SiH, 1), ('P', r_PH, 0)):
    whole = run(molecule(element, r, True, 'def2-svp')).e_tot
    part = run(molecule(element, r, False, 'def2-svp', spin)).e_tot
    E_contact[element] = (whole - 2 * part) * hartree
assert order_Si > 0.7 and order_P < 0.3
assert E_contact['Si'] < -0.5 and E_contact['P'] > 0.5

# ---- Worked example ----
M_Si = 28.085
faraday = const.e * const.N_A
print(f"Inputs: V = {V} eV, S = {S}, V1 = {V1} eV, M(Si) = {M_Si} g/mol")
print("Li_xSi: x, electrons per Si, bonds per Si, largest mean piece (atoms),"
      " capacity (mAh per g Si)")
for x in (0, 1, 1.5, 2, 2.5, 3, 3.75, 4):
    size = f"{2 / (x - 2):.2f}" if x > 2 else "unlimited"
    print(f"  {x:5.2f} {4 + x:6.2f} {4 - x:6.2f}  {size:>9s}"
          f" {x * faraday / (3.6 * M_Si):8.0f}")
print(f"Bonding level {-V / (1 + S):.3f} eV, antibonding {V / (1 - S):.3f} eV")
print(f"Two-electron contact energy {-2 * V / (1 + S):.3f} eV")
print(f"Four-electron contact energy {4 * V * S / (1 - S**2):.3f} eV")
print("LiSi energy per Si without s-p splitting, z = 0..4 (eV):")
print("  " + " ".join(f"{energy_formula(z, 5):8.3f}" for z in range(5)))
print("Energy per Si with s-p splitting (eV), columns z = 0..4:")
for N, row in zip(range(4, 9), table):
    print(f"  x = {N - 4}: " + " ".join(f"{e:8.3f}" for e in row)
          + f"   lowest at z = {np.argmin(row)}")
print(f"LiSi model gap at z = 3: {gap_LiSi:.2f} eV")
print(f"LiSi keeps z = 3 in scan (step 0.25, end 6) up to V1 = "
      f"{last_good:.2f} eV")
print(f"Mean valence at N = 5, S = 0: z = 3 gives {valence_cut:.3f}, "
      f"z = 4 gives {valence_uncut:.3f} (bound {8 - 5})")
print(f"Li level {li_level} eV, Li-lone-pair coupling {li_coupling} eV:")
print(f"  electrons left on Li {li_population:.3f}, gap {gap_with_li:.2f} eV")
print(f"HF geometry: contact {R_contact} A, Si-H {r_SiH} A, P-H {r_PH} A")
print(f"HF/STO-3G Mayer bond order: Si-Si {order_Si:.3f}, P...P {order_P:.3f}")
print(f"HF/def2-SVP contact energy: H3Si-SiH3 {E_contact['Si']:.2f} eV, "
      f"H3P...PH3 {E_contact['P']:.2f} eV")
kT = const.k * 298.15 / const.e
coulomb = const.e / (4 * np.pi * const.epsilon_0 * R_contact * 1e-10)
print(f"Thermal energy at 298.15 K: {kT:.4f} eV; gap/kT = {gap_LiSi / kT:.0f}")
print(f"Bare repulsion of two unit charges at contact: {coulomb:.2f} eV")
print("finished without a failed check")
```

Output:

```
Inputs: V = 4.0 eV, S = 0.5, V1 = 1.75 eV, M(Si) = 28.085 g/mol
Li_xSi: x, electrons per Si, bonds per Si, largest mean piece (atoms), capacity (mAh per g Si)
   0.00   4.00   4.00  unlimited        0
   1.00   5.00   3.00  unlimited      954
   1.50   5.50   2.50  unlimited     1431
   2.00   6.00   2.00  unlimited     1909
   2.50   6.50   1.50       4.00     2386
   3.00   7.00   1.00       2.00     2863
   3.75   7.75   0.25       1.14     3579
   4.00   8.00   0.00       1.00     3817
Bonding level -2.667 eV, antibonding 8.000 eV
Two-electron contact energy -5.333 eV
Four-electron contact energy 10.667 eV
LiSi energy per Si without s-p splitting, z = 0..4 (eV):
     0.000   -2.667   -5.333   -8.000   -2.667
Energy per Si with s-p splitting (eV), columns z = 0..4:
  x = 0:   -7.000   -8.754  -10.392  -11.261  -12.873   lowest at z = 4
  x = 1:   -5.250   -7.004   -8.642  -10.093   -6.851   lowest at z = 3
  x = 2:   -3.500   -5.254   -6.892   -2.847    1.833   lowest at z = 2
  x = 3:   -1.750   -3.504    1.234    6.250   11.583   lowest at z = 1
  x = 4:   -0.000    5.333   10.667   16.000   21.333   lowest at z = 0
LiSi model gap at z = 3: 4.94 eV
LiSi keeps z = 3 in scan (step 0.25, end 6) up to V1 = 6.00 eV
Mean valence at N = 5, S = 0: z = 3 gives 2.593, z = 4 gives 2.871 (bound 3)
Li level 4.0 eV, Li-lone-pair coupling 1.5 eV:
  electrons left on Li 0.233, gap 3.39 eV
HF geometry: contact 2.35 A, Si-H 1.48 A, P-H 1.42 A
HF/STO-3G Mayer bond order: Si-Si 0.912, P...P 0.011
HF/def2-SVP contact energy: H3Si-SiH3 -2.47 eV, H3P...PH3 5.18 eV
Thermal energy at 298.15 K: 0.0257 eV; gap/kT = 192
Bare repulsion of two unit charges at contact: 6.13 eV
finished without a failed check
```
